# Antisymmetric Magnetization Tilt from Opposite Surface Torques in a Ferromagnetic Film: test program

```python
# RESULT UNDER TEST
# A ferromagnetic film (-d/2 < z < d/2) with opposite surface torques +t, -t
# has the odd steady tilt
#     b(z) = tau cos(phi) sinh(k z) / (2 A k cosh(k d/2)),
#     k^2 = Ms (B + mu0 Ms) / (2 A),
# and zero thickness average at first order in current.
# m = e1 + v e2 + b z; e1: in-plane equilibrium direction at angle phi to the
# current x; e2 = z x e1. A: exchange stiffness, Ms: magnetization, B: field
# along e1. t = tau m x (y x m) - f m x y, in J/m^2.
# The in-plane tilt v has the same form with tau -> f and k^2 = Ms B/(2 A).
# Independent road: steady states of the full nonlinear LLG equation on cells.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

mu0, kB = const.mu_0, const.k
gamma = const.physical_constants["electron gyromag. ratio"][0]
nm = 1e-9

# Rough typical permalloy-like inputs and chosen operating conditions
A, Ms, B, alpha = 1.3e-11, 8.0e5, 0.050, 0.01
d0, j = 10 * nm, 1.0e11
efficiency, field_like_ratio = 0.05, 0.2
tau = efficiency * j * const.hbar / (2 * const.e)
f = field_like_ratio * tau
stiff_b = Ms * (B + mu0 * Ms)
stiff_v = Ms * B
k_b, k_v = np.sqrt(stiff_b / (2 * A)), np.sqrt(stiff_v / (2 * A))


def tilt(z, d, drive, k):
    """Derived linear profile."""
    return drive * np.sinh(k * z) / (2 * A * k * np.cosh(k * d / 2))


def centres(d, n):
    return (np.arange(n) + 0.5) * d / n - d / 2


def steady(d=d0, n=80, phi=0.0, dl=tau, fl=f, weight=None, Ks=0.0, j_oe=0.0):
    """Newton solution of the nonlinear LLG steady state; also its Jacobian.
    weight: torque distribution per metre; Ks: interface anisotropy;
    j_oe: current density producing an Oersted field."""
    a, z = d / n, centres(d, n)
    if weight is None:
        weight = np.zeros(n)
        weight[0], weight[-1] = -1 / a, 1 / a
    y = np.array([np.sin(phi), np.cos(phi), 0.0])[:, None]

    def rates(x):
        v, b = x[:n], x[n:]
        m = np.array([np.sqrt(1 - v * v - b * b), v, b])
        pad = np.concatenate([m[:, :1], m, m[:, -1:]], axis=1)
        field = 2 * A / (Ms * a * a) * (pad[:, 2:] + pad[:, :-2] - 2 * m)
        field[0] += B
        field[2] -= mu0 * Ms * m[2]
        for end in (0, -1):
            field[2, end] += 2 * Ks * m[2, end] / (Ms * a)
        field = field - mu0 * j_oe * z * y
        damping_like = y - m * np.sum(m * y, axis=0)
        my = np.cross(m, y + 0 * m, axis=0)
        torque = -np.cross(m, field, axis=0)
        torque = torque + weight * (dl * damping_like - fl * my) / Ms
        rate = torque + alpha * np.cross(m, torque, axis=0)
        rate = gamma * rate / (1 + alpha**2)
        return np.concatenate([rate[1], rate[2]])

    def jacobian(x):
        J = np.empty((2 * n, 2 * n))
        for i in range(2 * n):
            shifted = x.astype(complex)
            shifted[i] += 1e-30j
            J[:, i] = rates(shifted).imag / 1e-30
        return J

    x = np.zeros(2 * n)
    for _ in range(20):
        J = jacobian(x)
        step = np.linalg.solve(J, -rates(x))
        x = x + step
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise AssertionError("Newton iteration did not converge")
    return x[:n], x[n:], J


def surface(u):
    """Quadratic extrapolation from cell centres to the top surface."""
    return (15 * u[-1] - 10 * u[-2] + 3 * u[-3]) / 8


# Demagnetizing field of a laterally uniform profile from charge sheets
h = d0 / 2
profile = lambda s: np.sinh(1.7 * s) + 0.3 * np.cos(2 * s)   # s = z/h
slope = lambda s: 1.7 * np.cosh(1.7 * s) - 0.6 * np.sin(2 * s)
for s in (-0.6, 0.1, 0.8):
    below = quad(lambda q: -slope(q), -1, s)[0] - profile(-1)
    above = quad(lambda q: -slope(q), s, 1)[0] + profile(1)
    assert abs(0.5 * (below - above) + profile(s)) < 1e-10

# Linear profiles against the nonlinear steady state, with grid convergence
errors = []
for n in (40, 80):
    v, b, J = steady(n=n)
    z = centres(d0, n)
    ref_b, ref_v = tilt(z, d0, tau, k_b), tilt(z, d0, f, k_v)
    errors.append(np.max(np.abs(b - ref_b)) / np.max(ref_b))
    assert np.max(np.abs(v - ref_v)) < 1e-4 * np.max(ref_v)
assert errors[1] < 1e-4 and 3.5 < errors[0] / errors[1] < 4.5
b_surface_num, v_surface_num = surface(b), surface(v)
avg_b_num, avg_v_num = b.mean(), v.mean()

# Stability and slowest relaxation, for disturbances uniform in the film plane
decay = -np.max(np.linalg.eigvals(J).real)
decay_formula = alpha * gamma * (2 * B + mu0 * Ms) / (2 * (1 + alpha**2))
assert decay > 0 and abs(decay / decay_formula - 1) < 1e-3

# The field angle enters as cos(phi)
v, b, _ = steady(phi=np.pi / 3)
assert abs(surface(b) / tilt(h, d0, tau * np.cos(np.pi / 3), k_b) - 1) < 1e-3

# Thickness dependence and the two limits
thicknesses = np.array([2, 5, 10, 20, 40]) * nm
for d in thicknesses:
    v, b, _ = steady(d=d)
    assert abs(surface(b) / tilt(d / 2, d, tau, k_b) - 1) < 2e-3
    if d == thicknesses[0]:
        linear = tau * centres(d, 80) / (2 * A)
        assert np.max(np.abs(b / linear - 1)) < (k_b * d)**2 / 8
        series = tau * d / (4 * A) * (1 - (k_b * d)**2 / 12)
        assert abs(surface(b) / series - 1) < 3e-4   # next term is 1.4e-4
    if d == thicknesses[-1]:
        assert abs(surface(b) / (tau / (2 * A * k_b)) - 1) < 5e-3

# Zero average beyond first order when magnetization lies along the current
v, b, J = steady(dl=100 * tau, fl=100 * f)
assert np.max(np.linalg.eigvals(J).real) < 0
big_tilt = surface(b)
assert big_tilt > 0.01
assert max(abs(v.mean()), abs(b.mean())) < 1e-7 * big_tilt

# Oblique magnetization: current-odd average vanishes, current-even one does not
phi = np.pi / 4
vp, bp, _ = steady(phi=phi, dl=10 * tau, fl=10 * f)
vm, bm, _ = steady(phi=phi, dl=-10 * tau, fl=-10 * f)
assert abs(vp.mean() - vm.mean()) < 1e-6 * surface(bp)
assert abs(bp.mean() - bm.mean()) < 1e-6 * surface(bp)


def second_order(torque, angle):
    return (torque**2 * np.sin(angle) * np.cos(angle) * np.tanh(k_b * h)
            / (A * k_b * Ms * B * d0))


coarse = steady(n=40, phi=phi, dl=10 * tau, fl=0.0)[0].mean()
fine = steady(n=80, phi=phi, dl=10 * tau, fl=0.0)[0].mean()
# torque acts half a cell inside the surface: remove that first-order grid error
assert abs((2 * fine - coarse) / second_order(10 * tau, phi) - 1) < 5e-3

# Neglected effects, from the same nonlinear solver
n = 80
a, z = d0 / n, centres(d0, n)
b_surface = tilt(h, d0, tau, k_b)
v_surface = tilt(h, d0, f, k_v)

v_oe = surface(steady(dl=0.0, fl=0.0, j_oe=j)[0])
assert abs(v_oe / (-Ms * mu0 * j * d0**3 / (48 * A)) - 1) < 0.03

Ks = 2.0e-4
b_ks = surface(steady(Ks=Ks)[1])
ks_formula = tau * np.sinh(k_b * h) / (
    2 * A * k_b * np.cosh(k_b * h) - 2 * Ks * np.sinh(k_b * h))
assert abs(b_ks / ks_formula - 1) < 3e-3   # anisotropy sits at a cell centre

depth = 1.0 * nm
spread = np.exp(-(h - z) / depth) - np.exp(-(h + z) / depth)
spread /= np.sum(np.exp(-(h - z) / depth)) * a
b_depth = surface(steady(weight=spread)[1])

imbalance = 0.10
uneven = np.zeros(n)
uneven[-1], uneven[0] = (1 + imbalance / 2) / a, -(1 - imbalance / 2) / a
avg_uneven = steady(weight=uneven)[1].mean()
assert abs(avg_uneven / (imbalance * tau / (stiff_b * d0)) - 1) < 1e-3

single = np.zeros(n)
single[-1] = 1 / a
avg_single = steady(weight=single)[1].mean()
assert abs(avg_single / (tau / (stiff_b * d0)) - 1) < 1e-3

resistivity, oxide, conductivity = 3.0e-7, 100 * nm, 1.4
heating = j**2 * resistivity * d0 * oxide / conductivity
T, area = 300.0, 1e-12
thermal = np.sqrt(kB * T / (stiff_b * d0 * area))

u = 1e6
print(f"Exchange stiffness A: {A*1e12:.1f} pJ/m")
print(f"Magnetization Ms: {Ms/1e3:.0f} kA/m")
print(f"mu0 Ms: {mu0*Ms:.4f} T")
print(f"Applied field B: {B*1e3:.0f} mT")
print(f"Damping alpha: {alpha:.2f} (dimensionless)")
print(f"Film thickness d: {d0/nm:.0f} nm")
print(f"Current density: {j/1e10:.0f} MA/cm2")
print(f"Spin-torque efficiency: {efficiency:.2f} (dimensionless)")
print(f"Damping-like surface torque tau: {tau*1e6:.4f} uJ/m2")
print(f"Field-like surface torque f: {f*1e6:.4f} uJ/m2")
print(f"Decay length 1/k, out-of-plane tilt: {1/k_b/nm:.3f} nm")
print(f"Decay length 1/k_v, in-plane tilt: {1/k_v/nm:.2f} nm")
print(f"k d: {k_b*d0:.4f} (dimensionless)")
for zz in (0.0, 1.25, 2.5, 3.75, 5.0):
    exact_lin = tilt(zz * nm, d0, tau, k_b) * u
    straight = tau * zz * nm / (2 * A) * u
    print(f"z={zz:.2f} nm: b={exact_lin:.2f} urad, thin law={straight:.2f} urad")
print(f"Top-surface b, formula: {b_surface*u:.2f} urad")
print(f"Top-surface b, nonlinear LLG: {b_surface_num*u:.2f} urad")
print(f"Top-surface b, formula: {np.degrees(b_surface):.5f} degree")
print(f"Top-surface v, formula: {v_surface*u:.2f} urad")
print(f"Top-surface v, nonlinear LLG: {v_surface_num*u:.2f} urad")
print(f"|Average b|/surface b below 1e-7: {abs(avg_b_num) < 1e-7*b_surface}")
print(f"|Average v|/surface v below 1e-7: {abs(avg_v_num) < 1e-7*v_surface}")
print(f"Largest relative profile error, 40 cells: {errors[0]:.2e}")
print(f"Largest relative profile error, 80 cells: {errors[1]:.2e}")
for d in thicknesses:
    print(f"d={d/nm:.0f} nm: surface b={tilt(d/2, d, tau, k_b)*u:.2f} urad")
print(f"Thick-film limit of surface b: {tau/(2*A*k_b)*u:.2f} urad")
print(f"Average b with top torque alone: {avg_single*u:.2f} urad")
print(f"Slowest relaxation time, laterally uniform modes: {1e9/decay:.3f} ns")
print(f"Surface b at 100 times the torque: {big_tilt*1e3:.2f} mrad")
print(f"Oersted field at top surface, magnitude: {mu0*j*h*1e3:.3f} mT")
print(f"Oersted-driven surface v: {v_oe*u:.2f} urad")
print(f"Interface anisotropy assumed: {Ks*1e3:.2f} mJ/m2")
print(f"Surface b with interface anisotropy: {b_ks*u:.2f} urad")
print(f"Torque absorption depth assumed: {depth/nm:.1f} nm")
print(f"Surface b with finite absorption depth: {b_depth*u:.2f} urad")
print(f"Torque imbalance assumed: {imbalance*100:.0f} percent of tau")
print(f"Average b from imbalance: {avg_uneven*u:.2f} urad")
print(f"Second-order average v at 45 deg, f=0, no Oersted field: {second_order(tau, phi)*u:.3f} urad")
print(f"Resistivity assumed: {resistivity*1e8:.0f} uOhm cm")
print(f"Oxide below film: {oxide/nm:.0f} nm, {conductivity:.1f} W/(m K)")
print(f"Joule temperature rise across oxide: {heating:.2f} K")
print(f"Thermal rms uniform b, 1 um2, {T:.0f} K: {thermal*u:.1f} urad")
print("finished without a failed check")
```

Output:

```
Exchange stiffness A: 13.0 pJ/m
Magnetization Ms: 800 kA/m
mu0 Ms: 1.0053 T
Applied field B: 50 mT
Damping alpha: 0.01 (dimensionless)
Film thickness d: 10 nm
Current density: 10 MA/cm2
Spin-torque efficiency: 0.05 (dimensionless)
Damping-like surface torque tau: 1.6455 uJ/m2
Field-like surface torque f: 0.3291 uJ/m2
Decay length 1/k, out-of-plane tilt: 5.549 nm
Decay length 1/k_v, in-plane tilt: 25.50 nm
k d: 1.8020 (dimensionless)
z=0.00 nm: b=0.00 urad, thin law=0.00 urad
z=1.25 nm: b=55.63 urad, thin law=79.11 urad
z=2.50 nm: b=114.10 urad, thin law=158.22 urad
z=3.75 nm: b=178.38 urad, thin law=237.34 urad
z=5.00 nm: b=251.75 urad, thin law=316.45 urad
Top-surface b, formula: 251.75 urad
Top-surface b, nonlinear LLG: 251.75 urad
Top-surface b, formula: 0.01442 degree
Top-surface v, formula: 62.49 urad
Top-surface v, nonlinear LLG: 62.49 urad
|Average b|/surface b below 1e-7: True
|Average v|/surface v below 1e-7: True
Largest relative profile error, 40 cells: 5.07e-05
Largest relative profile error, 80 cells: 1.28e-05
d=2 nm: surface b=62.61 urad
d=5 nm: surface b=148.32 urad
d=10 nm: surface b=251.75 urad
d=20 nm: surface b=332.61 urad
d=40 nm: surface b=350.70 urad
Thick-film limit of surface b: 351.22 urad
Average b with top torque alone: 194.91 urad
Slowest relaxation time, laterally uniform modes: 1.028 ns
Surface b at 100 times the torque: 25.17 mrad
Oersted field at top surface, magnitude: 0.628 mT
Oersted-driven surface v: -158.68 urad
Interface anisotropy assumed: 0.20 mJ/m2
Surface b with interface anisotropy: 267.88 urad
Torque absorption depth assumed: 1.0 nm
Surface b with finite absorption depth: 194.87 urad
Torque imbalance assumed: 10 percent of tau
Average b from imbalance: 19.49 urad
Second-order average v at 45 deg, f=0, no Oersted field: 1.036 urad
Resistivity assumed: 30 uOhm cm
Oxide below film: 100 nm, 1.4 W/(m K)
Joule temperature rise across oxide: 2.14 K
Thermal rms uniform b, 1 um2, 300 K: 700.4 urad
finished without a failed check
```
